# Where the crystal-field splitting of AlGaN vanishes, and what changes there: verification in Python

```python
"""Crystal-field zero in relaxed wurtzite Al(x)Ga(1-x)N.

Result under test: if the crystal-field splitting D(x) is linear between
G (GaN) and A (AlN), then D = 0 at x0 = G/(G-A), and with isotropic
spin-orbit coupling the Gamma9 and upper Gamma7 valence bands cross there.
Symbols: x = Al fraction; D = energy of X,Y states above Z without spin-orbit
coupling (meV); s = one third of the spin-orbit splitting (meV).
Energies are electron energies, so holes occupy the highest levels first.
"""
import numpy as np
from scipy import constants
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

# Inputs: endpoints of the exercise and rough nitride parameters.
G, A = 10.0, -212.0                    # meV
SO_GAN, SO_ALN = 17.0, 19.0            # meV
A_GAN, A_ALN = 3.189, 3.112            # angstrom
C11, C12, C13, C33 = 390.0, 145.0, 106.0, 398.0  # GPa
D3, D4 = 8.0, -4.0                     # eV
TEMPERATURE = 300.0                    # K
BOWING = 50.0                          # meV, trial size
ANISOTROPY = 1.10                      # transverse / axial spin-orbit
G_ALTERNATIVE = 20.0                   # meV, trial GaN endpoint
kT = constants.k * TEMPERATURE / constants.e * 1000.0

# Angular-momentum matrices, orbital order m = +1, 0, -1, then spin.
raise_l = np.sqrt(2.0) * np.diag([1.0, 1.0], 1)
raise_s = np.array([[0.0, 1.0], [0.0, 0.0]])
Lz = np.kron(np.diag([1.0, 0.0, -1.0]), np.eye(2))
Sz = np.kron(np.eye(3), np.diag([0.5, -0.5]))
flip = np.kron(raise_l, raise_s.T)
flip = flip + flip.T
Jz = np.diag(Lz + Sz)
x_orbital = np.array([-1.0, 0.0, 1.0]) / np.sqrt(2.0)
project_x = np.kron(np.outer(x_orbital, x_orbital), np.eye(2))
project_z = np.kron(np.diag([0.0, 1.0, 0.0]), np.eye(2))


def hamiltonian(D, axial, transverse):
    return D * Lz @ Lz + 2 * axial * Lz @ Sz + transverse * flip


def levels(D, axial, transverse):
    """Gamma9 level, then upper and lower Gamma7 levels."""
    H = hamiltonian(D, axial, transverse)
    outer = np.where(np.abs(Jz) > 1)[0]
    inner = np.where(np.abs(Jz) < 1)[0]
    e9 = np.linalg.eigvalsh(H[np.ix_(outer, outer)])
    e7 = np.linalg.eigvalsh(H[np.ix_(inner, inner)])
    return e9[-1], e7[-1], e7[0]


def s_of(x):
    return ((1 - x) * SO_GAN + x * SO_ALN) / 3.0


def linear_D(x, gan=G, aln=A):
    return (1 - x) * gan + x * aln


def band_gap_97(x, D_function, ratio=1.0, offset=0.0):
    e9, e7, _ = levels(D_function(x), s_of(x), ratio * s_of(x))
    return e9 - e7 + offset


def crossing(D_function, ratio=1.0, offset=0.0):
    return brentq(lambda x: band_gap_97(x, D_function, ratio, offset),
                  0.0, 1.0, xtol=1e-13)


def physical_root(polynomial):
    roots = np.roots(polynomial)
    good = [r.real for r in roots if abs(r.imag) < 1e-10 and 0 <= r.real <= 1]
    assert len(good) == 1
    return good[0]


def polarization(x, thermal_energy):
    """(I_perp - I_par)/(I_perp + I_par), one in-plane direction."""
    weight = expm(hamiltonian(linear_D(x), s_of(x), s_of(x)) / thermal_energy)
    perp = np.trace(weight @ project_x)
    par = np.trace(weight @ project_z)
    return (perp - par) / (perp + par)


def top_z_share(x):
    H = hamiltonian(linear_D(x), s_of(x), s_of(x))
    vectors = np.linalg.eigh(H)[1][:, -2:]
    return np.trace(vectors.T @ project_z @ vectors) / 2


# Zero of the interpolation against the crossing found by diagonalization.
x0 = G / (G - A)
x_diagonalized = crossing(linear_D)
assert abs(x0 - x_diagonalized) < 1e-10

# Closed-form levels and Z share against the six-state matrix.
for x in (0.0, 0.02, x0, 0.10, 0.25, 1.0):
    D, s = linear_D(x), s_of(x)
    root = np.sqrt((D - s) ** 2 / 4 + 2 * s ** 2)
    formula = (D + s, (D - s) / 2 + root, (D - s) / 2 - root)
    assert np.allclose(levels(D, s, s), formula, atol=1e-9)
    if x > x0 + 1e-6:
        share = 2 * s ** 2 / (formula[1] ** 2 + 2 * s ** 2)
        assert abs(top_z_share(x) - share) < 1e-9
assert top_z_share(x0 - 0.001) < 1e-9
assert abs(top_z_share(x0 + 1e-5) - 2 / 3) < 1e-3
e9_0, e7_0, e7_low_0 = levels(linear_D(x0), s_of(x0), s_of(x0))
assert abs(e9_0 - e7_low_0 - 3 * s_of(x0)) < 1e-9

# Slope of Gamma9 minus Gamma7 with respect to D at the crossing.
step = 0.01
s0 = s_of(x0)
plus, minus = levels(step, s0, s0), levels(-step, s0, s0)
slope = ((plus[0] - plus[1]) - (minus[0] - minus[1])) / (2 * step)
assert abs(slope - 2 / 3) < 1e-5

# Net emission is isotropic at x0 at every temperature, and changes sign.
for factor in (0.2, 1.0, 2.0):
    assert abs(polarization(x0, factor * kT)) < 1e-9
    assert polarization(x0 - 0.01, factor * kT) > 0
    assert polarization(x0 + 0.01, factor * kT) < 0

# Sensitivity to the GaN endpoint.
h = 0.1
sensitivity = -A / (G - A) ** 2
difference = (crossing(lambda x: linear_D(x, G + h))
              - crossing(lambda x: linear_D(x, G - h))) / (2 * h)
assert abs(difference / sensitivity - 1) < 1e-5
x_alternative = crossing(lambda x: linear_D(x, G_ALTERNATIVE))
assert abs(x_alternative - G_ALTERNATIVE / (G_ALTERNATIVE - A)) < 1e-10

# Bowing: quadratic root against band crossing.
x_bowed = {}
for b in (BOWING, -BOWING):
    x_bowed[b] = crossing(lambda x: linear_D(x) - b * x * (1 - x))
    assert abs(x_bowed[b] - physical_root([b, A - G - b, G])) < 1e-9

# Anisotropic spin-orbit coupling displaces the crossing from D = 0.
x_anisotropic = crossing(linear_D, ANISOTROPY)
s2 = s_of(x_anisotropic)
s3 = ANISOTROPY * s2
D_anisotropic = (s3 ** 2 - s2 ** 2) / s2
assert abs(linear_D(x_anisotropic) - D_anisotropic) < 1e-8

# Stress-free c axis: minimize elastic energy at unit in-plane strain.
relaxed = minimize_scalar(
    lambda ez: C11 + C12 + 2 * C13 * ez + C33 * ez ** 2 / 2)
strain_ratio = -2 * C13 / C33
assert abs(relaxed.x - strain_ratio) < 1e-6
strain_slope = 1000 * (D3 * strain_ratio + 2 * D4)  # meV per unit strain


def lattice(x):
    return (1 - x) * A_GAN + x * A_ALN


def in_plane_strain(x, substrate):
    return substrate / lattice(x) - 1


x_strained = {}
for name, substrate in (("GaN", A_GAN), ("AlN", A_ALN)):
    x_strained[name] = crossing(
        lambda x: linear_D(x) + strain_slope * in_plane_strain(x, substrate))
    a_line = np.array([A_ALN - A_GAN, A_GAN])
    condition = np.polymul([A - G, G], a_line)
    condition = np.polyadd(condition, strain_slope
                           * np.polysub([substrate], a_line))
    assert abs(x_strained[name] - physical_root(condition)) < 1e-9

# Composition at which Gamma7 lies kT above Gamma9.
x_thermal = crossing(linear_D, offset=kT)
st = s_of(x_thermal)
D_thermal = 2 * st ** 2 / (2 * st + kT) - st - kT
assert abs(linear_D(x_thermal) - D_thermal) < 1e-8

# Growth on AlN gives the largest displacement of those sized here.
shifts = [x_alternative - x0, x_bowed[BOWING] - x0, x_bowed[-BOWING] - x0,
          x_anisotropic - x0, x_strained["GaN"] - x0]
assert abs(x_strained["AlN"] - x0) > max(abs(v) for v in shifts)

print(f"D in GaN, in AlN: {G:.0f}, {A:.0f} meV")
print(f"Slope of D: {A - G:.0f} meV per unit x")
print(f"Zero of D: x0 = {x0:.5f} = {100 * x0:.2f} percent Al")
print(f"Crossing by diagonalization: x = {x_diagonalized:.5f}")
print(f"Spin-orbit splitting GaN, AlN (rough): {SO_GAN:.0f}, {SO_ALN:.0f} meV")
print(f"Spin-orbit splitting at x0: {3 * s0:.2f} meV")
print(f"Temperature: {TEMPERATURE:.0f} K; kT = {kT:.2f} meV")
print("Levels in meV; Z share of top band; polarization at 300 K")
for x in (0.0, 0.02, 0.10, 0.25):
    e9, e7, e7_low = levels(linear_D(x), s_of(x), s_of(x))
    print(f"x={x:.2f}: D={linear_D(x):.2f}, s={s_of(x):.3f} meV")
    print(f"  E9={e9:.2f}, E7 upper={e7:.2f}, E7 lower={e7_low:.2f} meV")
    print(f"  Z share={abs(top_z_share(x)):.3f}, P={polarization(x, kT):.3f}")
print(f"At x0: E9={e9_0:.2f}, E7 upper={e7_0:.2f}, lower={e7_low_0:.2f} meV")
print(f"Z share just above x0: {top_z_share(x0 + 1e-5):.3f}")
print(f"Polarization at x0, 300 K: {abs(polarization(x0, kT)):.3f}")
print(f"Slope d(E9-E7)/dD at crossing: {slope:.4f}")
print(f"Sensitivity dx0/dG: {100 * sensitivity:.3f} percent Al per meV")
print(f"Crossing for G={G_ALTERNATIVE:.0f} meV: {100*x_alternative:.2f} percent Al")
for b in (BOWING, -BOWING):
    print(f"Crossing for bowing {b:+.0f} meV: {100 * x_bowed[b]:.2f} percent Al")
print(f"Spin-orbit transverse/axial ratio tried: {ANISOTROPY:.2f}")
print(f"  D at crossing: {D_anisotropic:.2f} meV")
print(f"  crossing: {100 * x_anisotropic:.2f} percent Al")
print(f"Lattice constants GaN, AlN: {A_GAN:.3f}, {A_ALN:.3f} angstrom")
print(f"C13, C33 (rough): {C13:.0f}, {C33:.0f} GPa")
print(f"D3, D4 (rough): {D3:.0f}, {D4:.0f} eV")
print(f"Strain ratio ezz/exx: {strain_ratio:.3f}")
print(f"Strain term in D: {strain_slope / 100:.1f} meV per percent strain")
for name, substrate in (("GaN", A_GAN), ("AlN", A_ALN)):
    e0 = in_plane_strain(x0, substrate)
    ec = in_plane_strain(x_strained[name], substrate)
    print(f"On {name}: strain at x0 {100 * e0:.3f} percent")
    print(f"  strain term at x0: {strain_slope * e0:.1f} meV")
    print(f"  crossing: {100 * x_strained[name]:.1f} percent Al")
    print(f"  strain at crossing: {100 * ec:.3f} percent")
print(f"E7-E9 = kT at {100*x_thermal:.1f} percent Al, D={D_thermal:.1f} meV")
print("ALL CHECKS PASSED")
```

Printed output:

```
D in GaN, in AlN: 10, -212 meV
Slope of D: -222 meV per unit x
Zero of D: x0 = 0.04505 = 4.50 percent Al
Crossing by diagonalization: x = 0.04505
Spin-orbit splitting GaN, AlN (rough): 17, 19 meV
Spin-orbit splitting at x0: 17.09 meV
Temperature: 300 K; kT = 25.85 meV
Levels in meV; Z share of top band; polarization at 300 K
x=0.00: D=10.00, s=5.667 meV
  E9=15.67, E7 upper=10.47, E7 lower=-6.13 meV
  Z share=0.000, P=0.187
x=0.02: D=5.56, s=5.680 meV
  E9=11.24, E7 upper=7.97, E7 lower=-8.09 meV
  Z share=0.000, P=0.105
x=0.10: D=-12.20, s=5.733 meV
  E9=-6.47, E7 upper=3.12, E7 lower=-21.06 meV
  Z share=0.871, P=-0.227
x=0.25: D=-45.50, s=5.833 meV
  E9=-39.67, E7 upper=1.29, E7 lower=-52.63 meV
  Z share=0.976, P=-0.696
At x0: E9=5.70, E7 upper=5.70, lower=-11.39 meV
Z share just above x0: 0.667
Polarization at x0, 300 K: 0.000
Slope d(E9-E7)/dD at crossing: 0.6667
Sensitivity dx0/dG: 0.430 percent Al per meV
Crossing for G=20 meV: 8.62 percent Al
Crossing for bowing +50 meV: 3.70 percent Al
Crossing for bowing -50 meV: 5.72 percent Al
Spin-orbit transverse/axial ratio tried: 1.10
  D at crossing: 1.20 meV
  crossing: 3.97 percent Al
Lattice constants GaN, AlN: 3.189, 3.112 angstrom
C13, C33 (rough): 106, 398 GPa
D3, D4 (rough): 8, -4 eV
Strain ratio ezz/exx: -0.533
Strain term in D: -122.6 meV per percent strain
On GaN: strain at x0 0.109 percent
  strain term at x0: -13.4 meV
  crossing: 1.9 percent Al
  strain at crossing: 0.047 percent
On AlN: strain at x0 -2.308 percent
  strain term at x0: 283.0 meV
  crossing: 59.4 percent Al
  strain at crossing: -0.994 percent
E7-E9 = kT at 18.0 percent Al, D=-29.8 meV
ALL CHECKS PASSED
```
